# How umklapp scattering can make phonon drag positive in copper: a program that tests the result

```python
# Phonon-drag thermopower of an fcc metal with one free electron per atom.
# Result under test (electron charge -e, E = S grad T at zero current):
#   S = -(1/(3 n e)) sum_modes int d3q/(2 pi)^3 dN0/dT tau_p v . sum_G R_G hbar (q+G)
# q: phonon wavevector in the first zone, G: reciprocal vector, Q = q+G,
# R_G: phonon loss rate to electrons through G, N0: Bose function, v: sound
# velocity, 1/tau_p = sum_G R_G + B omega^2 T, n: electron density.
# Umklapp events (G not 0) can push electrons against q and make S positive.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

hbar, kB, e, m = sc.hbar, sc.k, sc.e, sc.m_e
a = 0.36e-9                     # cubic lattice constant, m
ion_mass = 64 * sc.atomic_mass
speeds = (5000.0, 2500.0)       # longitudinal, transverse, m/s
copies = (1, 2)                 # number of modes of each kind
B = 2e-18                       # phonon-phonon loss coefficient, s/K
n = 4 / a**3
rho = n * ion_mass
kF = (3 * np.pi**2 * n)**(1 / 3)
EF = hbar**2 * kF**2 / (2 * m)
a0 = sc.physical_constants["Bohr radius"][0]
kTF = np.sqrt(4 * kF / (np.pi * a0))
G111 = 2 * np.pi * np.sqrt(3) / a
q_corner = np.sqrt(5) * np.pi / a    # farthest corner of the first zone
q_onset = G111 - 2 * kF
q_back = np.sqrt(G111**2 - 4 * kF**2)

indices = [h for h in itertools.product(range(-3, 4), repeat=3)
           if len({i % 2 for i in h}) == 1 and any(h)]
shell = np.array([sum(i * i for i in h) for h in indices])
all_G = 2 * np.pi / a * np.array(indices, float)
near_G = all_G[shell <= 4]


def potential(Q):
    return -(2 * EF / 3) / (1 + (Q / kTF)**2)


def electron_rate(Q, projection2):
    """Loss rate; projection2 is the squared component of Q on polarization."""
    value = projection2 * potential(Q)**2 * m**2 / (2 * np.pi * rho * hbar**3 * Q)
    return np.where(Q < 2 * kF, value, 0.0)


def channel(qvec, G):
    """Q component along q, longitudinal rate, mean rate of the two transverse modes."""
    q = np.linalg.norm(qvec, axis=1)
    Qvec = qvec + G
    Q = np.linalg.norm(Qvec, axis=1)
    along = np.sum(Qvec * qvec, axis=1) / q
    across2 = np.maximum(Q**2 - along**2, 0) / 2
    if not np.any(G):
        across2 = np.zeros_like(q)
    return along, (electron_rate(Q, along**2), electron_rate(Q, across2))


def tables(qvec):
    """loss[mode, process] and push[mode, process]; process 0 normal, 1 umklapp."""
    loss = np.zeros((2, 2, len(qvec)))
    push = np.zeros_like(loss)
    for G in np.vstack([np.zeros(3), near_G]):
        process = int(np.any(G))
        along, rates = channel(qvec, G)
        for mode in range(2):
            loss[mode, process] += rates[mode]
            push[mode, process] += rates[mode] * along
    return loss, push


def zone_grid(n_angle, n_radius):
    """Spherical quadrature of the first zone from one octant."""
    x, w = np.polynomial.legendre.leggauss(n_angle)
    x, w = (x + 1) / 2, w / 2
    r, wr = np.polynomial.legendre.leggauss(n_radius)
    r, wr = (r + 1) / 2, wr / 2
    c, p = np.meshgrid(x, x * np.pi / 2, indexing="ij")
    wa = (np.outer(w, w) * np.pi / 2).ravel()
    s = np.sqrt(1 - c**2)
    d = np.stack([s * np.cos(p), s * np.sin(p), c], axis=-1).reshape(-1, 3)
    reach = np.full(len(d), np.inf)
    for G in near_G:
        reach = np.minimum(reach, G @ G / 2 / np.maximum(np.abs(d @ G), 1e-3))
    q = reach[:, None] * r**2
    weight = 8 * wa[:, None] * q**2 * 2 * reach[:, None] * r * wr
    qvec = (q[:, :, None] * d[:, None, :]).reshape(-1, 3)
    loss, push = tables(qvec)
    return qvec, q.ravel(), weight.ravel() / (2 * np.pi)**3, loss, push


def thermopower(T, grid, coeff=B, umklapp=1.0, bend=False):
    """Drag S in uV/K as array [mode, process]."""
    _, q, weight, loss, push = grid
    out = np.zeros((2, 2))
    for mode in range(2):
        omega, v = speeds[mode] * q, speeds[mode]
        if bend:
            phase = np.pi * q / (2 * q_corner)
            omega = speeds[mode] * 2 * q_corner / np.pi * np.sin(phase)
            v = speeds[mode] * np.cos(phase)
        x = hbar * omega / (kB * T)
        dNdT = x / T / (4 * np.sinh(x / 2)**2)
        total = loss[mode, 0] + umklapp * loss[mode, 1] + coeff * omega**2 * T
        for process, factor in ((0, 1.0), (1, umklapp)):
            ratio = np.divide(factor * push[mode, process], total,
                              out=np.zeros_like(q), where=total > 0)
            integral = np.sum(weight * dNdT * v * hbar * ratio)
            out[mode, process] = -copies[mode] * integral / (3 * n * e) * 1e6
    return out


# Test: net absorption is exactly (f - f')(N - N0) when energy is conserved.
fermi = lambda y: 1 / (np.exp(y) + 1)
for y, w, N in ((-0.7, 0.4, 3.1), (1.2, 2.0, 0.6)):
    f1, f2, N0 = fermi(y), fermi(y + w), 1 / np.expm1(w)
    net = f1 * (1 - f2) * N - f2 * (1 - f1) * (N + 1)
    assert abs(net - (f1 - f2) * (N - N0)) < 1e-12

# Test: golden-rule rate by quadrature over electron states, and its cutoff.
w, t, width = 0.005, 0.0036, 0.02    # phonon energy, kT, delta width, in EF
k = np.linspace(0.95, 1.05, 801)[:, None]
mu = (-1 + (np.arange(4000) + 0.5) / 2000)[None, :]
occupation = fermi((k**2 - 1) / t) - fermi((k**2 + w - 1) / t)
for ratio in (0.5, 1.2, 1.9, 2.1):
    gap = 2 * k * ratio * mu + ratio**2 - w
    delta = np.exp(-gap**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
    states = np.sum(2 * np.pi * k**2 * occupation * delta) * (k[1, 0] - k[0, 0]) / 2000
    Q = ratio * kF
    coupling2 = hbar * Q**2 * potential(Q)**2 / (2 * rho * w * EF / hbar)
    golden = 2 * np.pi / hbar * 2 * coupling2 * states * kF**3 / EF / (2 * np.pi)**3
    closed = float(electron_rate(np.array(Q), Q**2))
    scale = Q * potential(Q)**2 * m**2 / (2 * np.pi * rho * hbar**3)
    assert abs(golden - closed) < 3e-3 * scale

grid = zone_grid(48, 96)
qvec, q = grid[0], grid[1]

# Test: which umklapp events exist, their onset, and the backward-push rule.
smallest, forward_found = np.inf, False
for G, size in zip(all_G, shell):
    Qvec = qvec + G
    allowed = np.sum(Qvec**2, axis=1) < 4 * kF**2
    if not allowed.any():
        continue
    assert size in (3, 4)
    smallest = min(smallest, q[allowed].min())
    dot = np.sum(Qvec * qvec, axis=1)
    assert np.all(dot[allowed & (q < q_back)] < 0)
    forward_found |= bool(np.any(dot[allowed] > 0))
assert forward_found and q_onset <= smallest < 1.2 * q_onset

# Test: normal-only limits against equipartition and the Debye T^3 heat capacity.
hot = thermopower(5000.0, grid, coeff=0, umklapp=0)[0, 0]
assert abs(hot / (-kB / (3 * e) * 1e6) - 1) < 5e-3
heat = 2 * np.pi**2 / 15 * kB * (kB * 3.0 / (hbar * speeds[0]))**3
cold = thermopower(3.0, grid, coeff=0, umklapp=0)[0, 0]
assert abs(cold / (-heat / (3 * n * e) * 1e6) - 1) < 2e-3


def peltier_route(T, cells=64, drift=1.0):
    """S = Pi/T from the phonon heat current dragged by drifting electrons."""
    line = (-1 + (np.arange(cells) + 0.5) * 2 / cells) * 2 * np.pi / a
    pts = np.stack(np.meshgrid(line, line, line, indexing="ij"), -1).reshape(-1, 3)
    inside = np.ones(len(pts), bool)
    for G in near_G:
        inside &= pts @ G <= G @ G / 2
    pts = pts[inside]
    size = np.linalg.norm(pts, axis=1)
    channels = [(G, channel(pts, G)[1]) for G in np.vstack([np.zeros(3), near_G])]
    current = []
    for u in (drift, -drift):
        total = 0.0
        for mode in range(2):
            omega = speeds[mode] * size
            other = B * omega**2 * T
            top = other / np.expm1(hbar * omega / (kB * T))
            bottom = other.copy()
            for G, rates in channels:
                shifted = omega - (pts[:, 0] + G[0]) * u
                top += rates[mode] / np.expm1(hbar * shifted / (kB * T))
                bottom += rates[mode]
            vx = speeds[mode] * pts[:, 0] / size
            total += copies[mode] * np.sum(hbar * omega * vx * top / bottom)
        current.append(total * (4 * np.pi / a / cells)**3 / (2 * np.pi)**3)
    return (current[0] - current[1]) / (2 * drift) / (-n * e) / T * 1e6


S_direct = thermopower(60.0, grid).sum()
S_peltier = peltier_route(60.0)
# Tolerance: finite cells at the zone faces and at the sharp cutoff Q = 2 kF.
assert abs(S_peltier / S_direct - 1) < 0.03

# Peak and sign change, with a check on grid convergence.
total = lambda T, g=grid: thermopower(T, g).sum()
T_peak = minimize_scalar(lambda T: -total(T), bounds=(10, 250), method="bounded",
                         options={"xatol": 0.05}).x
T_zero = brentq(total, 3, 30, xtol=1e-3)
coarse = zone_grid(36, 72)
assert abs(total(T_peak, coarse) / total(T_peak) - 1) < 0.02
assert abs(brentq(lambda T: total(T, coarse), 3, 30) / T_zero - 1) < 0.05
peak = thermopower(T_peak, grid)
assert peak.sum() > 0 and total(3.0) < 0
assert peak.sum() > total(15.0) and peak.sum() > total(300.0)

# Test: inverse mass normal to a zone face in the two-wave band.
V = 2.0 * e                          # half of the band gap at the face centre
EL = hbar**2 * (G111 / 2)**2 / (2 * m)


def lower_band(kappa):
    free = [hbar**2 * (kappa + s * G111 / 2)**2 / (2 * m) for s in (1, -1)]
    return np.linalg.eigvalsh(np.array([[free[0], V], [V, free[1]]]) / e)[0] * e


step = 1e-3 * G111
curvature = (lower_band(step) - 2 * lower_band(0) + lower_band(-step)) / step**2
inverse_mass = curvature * m / hbar**2
assert abs(inverse_mass / (1 - 2 * EL / V) - 1) < 2e-3

# One phonon along [110].
q1 = 5e9
one = q1 * np.array([[1.0, 1.0, 0.0]]) / np.sqrt(2)
loss1, push1 = tables(one)
G1 = -2 * np.pi / a * np.ones(3)
Q1 = np.linalg.norm(one[0] + G1)
along1 = channel(one, G1)[0][0]
assert Q1 < 2 * kF and along1 < 0

print(f"lattice constant {a*1e9:.2f} nm; ion mass {ion_mass/sc.atomic_mass:.0f} u")
print(f"sound speeds L, T: {speeds[0]/1e3:.1f}, {speeds[1]/1e3:.1f} km/s; B = {B:.1e} s/K")
print(f"electron density {n*1e-27:.2f} nm^-3; mass density {rho:.0f} kg/m^3")
print(f"kF {kF*1e-9:.2f} /nm; 2kF {2*kF*1e-9:.2f} /nm; G111 {G111*1e-9:.2f} /nm")
print(f"Fermi energy {EF/e:.2f} eV; screening wavevector {kTF*1e-9:.2f} /nm")
print(f"smallest umklapp q {q_onset*1e-9:.2f} /nm")
print(f"all umklapp pushes backward below q = {q_back*1e-9:.2f} /nm")
print(f"farthest zone corner {q_corner*1e-9:.2f} /nm")
for name, s in zip("LT", speeds):
    print(f"phonon energy/kB at umklapp onset, {name}: {hbar*s*q_onset/kB:.1f} K")
print(f"sample phonon along [110] (T: mean over two polarizations): q = {q1*1e-9:.1f} /nm")
print(f"  its umklapp |Q| {Q1*1e-9:.2f} /nm; Q along q {along1*1e-9:.2f} /nm")
print(f"  electron velocity change along q, normal: {hbar*q1/m/1e3:.0f} km/s")
print(f"  electron velocity change along q, umklapp: {hbar*along1/m/1e3:.0f} km/s")
for mode, name in enumerate("LT"):
    print(f"  {name} loss rates normal, umklapp: {loss1[mode,0,0]*1e-9:.2f}, "
          f"{loss1[mode,1,0]*1e-9:.2f} /ns")
    print(f"  {name} phonon-phonon loss at peak T: "
          f"{B*(speeds[mode]*q1)**2*T_peak*1e-9:.2f} /ns")
    mean = push1[mode].sum() / loss1[mode].sum() / q1
    print(f"  {name} mean push along q, in units of hbar q: {mean:.2f}")
print("drag S: T (K), normal, umklapp, total (uV/K)")
for T in (5, 10, 20, 40, 60, 100, 200, 300):
    S = thermopower(float(T), grid)
    print(f"  {T:3d} {S[:,0].sum():9.4f} {S[:,1].sum():9.4f} {S.sum():9.4f}")
print(f"sign change at {T_zero:.1f} K")
print(f"positive peak at {T_peak:.0f} K: S = {peak.sum():.2f} uV/K")
print(f"  L modes: normal {peak[0,0]:.3f}, umklapp {peak[0,1]:.3f} uV/K")
print(f"  T modes: normal {peak[1,0]:.3f}, umklapp {peak[1,1]:.3f} uV/K")
print(f"  umklapp/normal size ratio {peak[:,1].sum()/abs(peak[:,0].sum()):.1f}")
off = thermopower(T_peak, grid, umklapp=0).sum()
print(f"  umklapp switched off: {off:.3f} uV/K")
print(f"Kelvin check at 60 K: direct {S_direct:.3f}, Peltier {S_peltier:.3f} uV/K")
print("neglected effects, sized at the peak temperature:")
print(f"  isotropic bend, flat only at the farthest zone corner: S = {thermopower(T_peak, grid, bend=True).sum():.2f} uV/K")
print(f"  umklapp potential halved: S = {thermopower(T_peak, grid, umklapp=0.25).sum():.2f} uV/K")
print(f"  phonon-phonon loss tripled: S = {thermopower(T_peak, grid, coeff=3*B).sum():.2f} uV/K")
diffusion = -np.pi**2 * kB**2 * T_peak / (2 * e * EF) * 1e6
print(f"  constant-tau diffusion thermopower: {diffusion:.2f} uV/K")
print(f"  kT/EF {kB*T_peak/EF:.1e}; largest L phonon energy/EF {hbar*speeds[0]*q_corner/EF:.1e}")
print(f"  face-centre free energy {EL/e:.2f} eV; neck needs half-gap > {(EL-EF)/e:.2f} eV")
print(f"  half-gap {V/e:.1f} eV: m/m* normal to face = {inverse_mass:.2f}")
print("checks complete")
```

Running it gives:

```
lattice constant 0.36 nm; ion mass 64 u
sound speeds L, T: 5.0, 2.5 km/s; B = 2.0e-18 s/K
electron density 85.73 nm^-3; mass density 9111 kg/m^3
kF 13.64 /nm; 2kF 27.28 /nm; G111 30.23 /nm
Fermi energy 7.09 eV; screening wavevector 18.12 /nm
smallest umklapp q 2.95 /nm
all umklapp pushes backward below q = 13.02 /nm
farthest zone corner 19.51 /nm
phonon energy/kB at umklapp onset, L: 112.6 K
phonon energy/kB at umklapp onset, T: 56.3 K
sample phonon along [110] (T: mean over two polarizations): q = 5.0 /nm
  its umklapp |Q| 26.31 /nm; Q along q -19.68 /nm
  electron velocity change along q, normal: 579 km/s
  electron velocity change along q, umklapp: -2279 km/s
  L loss rates normal, umklapp: 30.60, 21.61 /ns
  L phonon-phonon loss at peak T: 97.88 /ns
  L mean push along q, in units of hbar q: -1.04
  T loss rates normal, umklapp: 0.00, 8.49 /ns
  T phonon-phonon loss at peak T: 24.47 /ns
  T mean push along q, in units of hbar q: -3.94
drag S: T (K), normal, umklapp, total (uV/K)
    5   -0.0010    0.0003   -0.0007
   10   -0.0073    0.0613    0.0540
   20   -0.0448    0.9169    0.8720
   40   -0.1876    3.3264    3.1388
   60   -0.3510    4.6117    4.2607
  100   -0.5741    4.8946    4.3204
  200   -0.6135    3.5120    2.8984
  300   -0.4995    2.5671    2.0677
sign change at 6.1 K
positive peak at 78 K: S = 4.49 uV/K
  L modes: normal -0.475, umklapp 0.647 uV/K
  T modes: normal -0.000, umklapp 4.316 uV/K
  umklapp/normal size ratio 10.4
  umklapp switched off: -0.511 uV/K
Kelvin check at 60 K: direct 4.261, Peltier 4.253 uV/K
neglected effects, sized at the peak temperature:
  isotropic bend, flat only at the farthest zone corner: S = 4.51 uV/K
  umklapp potential halved: S = 0.92 uV/K
  phonon-phonon loss tripled: S = 1.71 uV/K
  constant-tau diffusion thermopower: -0.40 uV/K
  kT/EF 9.5e-04; largest L phonon energy/EF 9.1e-03
  face-centre free energy 8.70 eV; neck needs half-gap > 1.61 eV
  half-gap 2.0 eV: m/m* normal to face = -7.70
checks complete
```
